# When Zone-Centre Electrons Out-Tunnel L Electrons Through a Square Germanium Barrier: a program that tests the result

```python
"""Width at which Gamma electrons out-tunnel L electrons in a Ge barrier.

Result under test: for the square barrier phi set below, the Gamma current
overtakes the L current near a width d that solves
  2 d (kappa_L-kappa_G) = Delta/kT + ln(M_L/m_G) + ln(g_L/g_G) + ln(S_L/S_G).
At a larger width L leads again, because its electrons pass over the top.
kappa: band-edge decay constant; M: supply mass; g = 1-phi/gap;
S: thermal-spread factor; Delta: Gamma edge above L edge.
Energies are in eV, lengths in nm, masses in free-electron masses.
Each valley has a two-band dispersion e(1+e/gap) = hbar^2 k^2/(2m).
Currents are one-way, without valley mixing, into an empty collector.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

HB = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18       # eV nm^2
KB = sc.k / sc.e                                   # eV/K
PHI, DELTA, TEMP = 0.57, 0.14, 300.0
ML, MT, MG = 1.6, 0.08, 0.04                       # rough Ge masses
GAP_L, GAP_G, EPS = 2.2, 0.80, 16.0                # rough Ge values
AXES = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / np.sqrt(3)


def inverse_mass(axis):
    along = np.outer(axis, axis)
    return along / ML + (np.eye(3) - along) / MT


def ellipsoid(normal, axis):
    """Decay mass and supply mass of one L valley."""
    n = np.array(normal, float) / np.linalg.norm(normal)
    w = inverse_mass(axis)
    wzz = n @ w @ n
    return 1 / wzz, np.sqrt(wzz / np.linalg.det(w))


def l_valleys(normal=(0, 0, 1), gap=GAP_L):
    """Distinct L valleys: (decay mass, summed supply mass, edge, gap)."""
    groups = {}
    for axis in AXES:
        mz, supply = ellipsoid(normal, axis)
        key = round(mz, 9)
        groups[key] = groups.get(key, 0) + supply
    return [(mz, supply, 0.0, gap) for mz, supply in groups.items()]


def g_valley(gap=GAP_G):
    return [(MG, MG, DELTA, gap)]


def transmission(E, b, d, mz, gap, phi, v_out=None):
    """E: energy from emitter edge; b: transverse kinetic term."""
    g_in, g_bar = 1 + E / gap, 1 + (E - phi) / gap
    k = np.sqrt((E * g_in - b) * mz / HB)
    kap = np.sqrt((b - (E - phi) * g_bar) * mz / HB + 0j)
    v1, vb = k / (mz * g_in), kap / (mz * g_bar)
    v2 = v1 if v_out is None else v_out
    den = ((v1 + v2)**2 * np.cosh(kap * d)**2
           + (vb - v1 * v2 / vb)**2 * np.sinh(kap * d)**2)
    return np.real(4 * v1 * v2 / den)


def nodes(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


# Rules for energy below the top, energy above it, and transverse energy.
RULES = {f: (nodes(120 * f), nodes(160 * f), nodes(40 * f)) for f in (1, 2)}


def flow(valleys, d, phi=PHI, temp=TEMP, fermi=None, v_out=None,
         fine=1, over_top=False):
    """Relative one-way current, integrated over energy and transverse k.

    x is the energy above the transverse threshold e0(b), so the barrier top
    is at x = phi for every b; squared variables cluster points at the top.
    """
    (y1, w1), (y2, w2), (yb, wb) = RULES[fine]
    kT, above, total = KB * temp, 0.55, 0.0
    x = np.concatenate([phi * (1 - y1**2), phi + above * y2**2])[:, None]
    wx = np.concatenate([2 * phi * y1 * w1, 2 * above * y2 * w2])[:, None]
    b = (40 * kT * yb**2)[None, :]
    w_b = (80 * kT * yb * wb)[None, :]
    for mz, supply, edge, gap in valleys:
        E = 2 * b / (1 + np.sqrt(1 + 4 * b / gap)) + x
        T = transmission(E, b, d, mz, gap, phi, v_out)
        if over_top:
            T = T * (x > phi)
        if fermi is None:
            occ = np.exp(-(E + edge) / kT)
        else:
            occ = 1 / (1 + np.exp((E + edge - fermi) / kT))
        total += supply * np.sum(wx * w_b * occ * T) / kT**2
    return total


def window(lv=None, gv=None, **case):
    """Lower and upper crossing widths, peak current ratio and its width."""
    lv, gv = lv or l_valleys(), gv or g_valley()

    def log_ratio(d):
        return np.log(flow(gv, d, **case) / flow(lv, d, **case))
    grid = np.arange(2.0, 30.01, 0.5)
    val = np.array([log_ratio(d) for d in grid])
    low = high = np.nan
    for i in range(len(grid) - 1):
        if np.isnan(low) and val[i] < 0 <= val[i + 1]:
            low = brentq(log_ratio, grid[i], grid[i + 1], xtol=1e-6)
        elif not np.isnan(low) and np.isnan(high) and val[i] >= 0 > val[i + 1]:
            high = brentq(log_ratio, grid[i], grid[i + 1], xtol=1e-6)
    top = int(np.argmax(val))
    return low, high, np.exp(val[top]), grid[top]


# Test: supply mass against a direct sum of v_z exp(-E) over wavevectors.
h = 0.2
u = np.arange(-6 + h / 2, 6, h)
U = np.meshgrid(u, u, u, indexing="ij")
axis = AXES[0]
side1 = np.array([1, -1, 0]) / np.sqrt(2)
side2 = np.cross(axis, side1)
for normal in [(0, 0, 1), (1, 1, 0), (1, 1, 1)]:
    n = np.array(normal) / np.linalg.norm(normal)
    vz = (U[0] * (axis @ n) / np.sqrt(ML) + U[1] * (side1 @ n) / np.sqrt(MT)
          + U[2] * (side2 @ n) / np.sqrt(MT))
    boltz = np.exp(-(U[0]**2 + U[1]**2 + U[2]**2) / 2)
    direct = np.sum(np.maximum(vz, 0) * boltz) * h**3 * np.sqrt(ML * MT**2)
    # Grid error comes from the kink of the velocity at v_z = 0.
    assert abs(direct / (2 * np.pi * ellipsoid(normal, axis)[1]) - 1) < 0.01

# Test: slowest decay of the tilted ellipsoid over all transverse k.
W = inverse_mass(axis)
decays = []
for qx in np.linspace(-0.5, 0.5, 11):
    for qy in np.linspace(-0.5, 0.5, 11):
        q = np.array([qx, qy, 0])
        roots = np.roots([W[2, 2], 2 * (W @ q)[2], q @ W @ q + PHI / HB])
        decays.append(np.max(roots.imag))
mz_L = ellipsoid((0, 0, 1), axis)[0]
assert abs(min(decays) / np.sqrt(mz_L * PHI / HB) - 1) < 1e-6


# Test: transmission against propagation of the coupled-band equations.
def propagated(E, b, d, mz, gap, phi, v_out):
    A, e = np.sqrt(gap * HB / mz), E - phi
    P = expm(1j * d / A * np.array([[0, e + gap],
                                    [e - gap * b / (e + gap), 0]]))
    k = np.sqrt((E + gap) * (E - gap * b / (E + gap))) / A
    s1 = A * k / (E + gap)
    s2 = s1 if v_out is None else A * mz / gap * v_out
    left = np.column_stack([np.array([1, s2]), -P @ np.array([1, -s1])])
    t = np.linalg.solve(left, P @ np.array([1, s1]))[0]
    return abs(t)**2 * s2 / s1


for mz, gap in [(MG, GAP_G), (mz_L, GAP_L)]:
    for E, b in [(0.03, 0.0), (0.08, 0.02), (0.75, 0.03)]:
        for v in (None, 13.0):
            args = (E, b, 4.0, mz, gap, PHI, v)
            assert abs(transmission(*args) / propagated(*args) - 1) < 1e-6

# Main example and successive estimates.
kT = KB * TEMP
beta = 1 / kT
M_L = l_valleys()[0][1]
gL, gG = 1 - PHI / GAP_L, 1 - PHI / GAP_G
kL, kG = np.sqrt(mz_L * PHI * gL / HB), np.sqrt(MG * PHI * gG / HB)
handicap = DELTA / kT + np.log(M_L / MG)
d_exp = handicap / (2 * (kL - kG))
d_pre = (handicap + np.log(gL / gG)) / (2 * (kL - kG))


def spread(d, mz, gap, kappa):
    slope = d * mz / (HB * kappa)
    normal_rate = beta - slope * (1 - 2 * PHI / gap)
    transverse_rate = beta + 2 * slope * PHI / gap
    return beta**3 / (normal_rate**2 * transverse_rate)


def balance(d):
    s = np.log(spread(d, mz_L, GAP_L, kL) / spread(d, MG, GAP_G, kG))
    return 2 * d * (kL - kG) - handicap - np.log(gL / gG) - s


d_asym = brentq(balance, 3, 15)
low, high, peak, at = window()
# The expansion drops next-order thermal terms, a few tenths in about ten.
assert abs(d_asym / low - 1) < 0.08
for d in (low, high):
    fine_ratio = flow(g_valley(), d, fine=2) / flow(l_valleys(), d, fine=2)
    assert abs(fine_ratio - 1) < 0.01
share_low = flow(l_valleys(), low, over_top=True) / flow(l_valleys(), low)
share_high = flow(l_valleys(), high, over_top=True) / flow(l_valleys(), high)
assert share_low < 0.1 and share_high > 0.5

# Depletion profile phi*s^2, s from 1 to 0, by WKB at zero transverse k.
xs, ws = nodes(80)
xe, we = nodes(300)
Ed = PHI * xe
s0 = np.sqrt(Ed / PHI)[:, None]
depth = PHI * (s0 + (1 - s0) * xs[None, :])**2 - Ed[:, None]


def depletion_flow(width, mz, supply, edge, gap):
    kap = np.sqrt(mz / HB * depth * (1 - depth / gap))
    action = np.sum(kap * ws[None, :], axis=1) * (1 - s0[:, 0])
    below = PHI * beta * np.sum(we * np.exp(-beta * Ed - 2 * width * action))
    return supply * np.exp(-beta * edge) * (below + np.exp(-beta * PHI))


widths = np.arange(3, 40.1, 0.5)
dep = np.array([depletion_flow(w, *g_valley()[0])
                / depletion_flow(w, *l_valleys()[0]) for w in widths])
dep_at = widths[np.argmax(dep)]
dep_doping = 2 * EPS * sc.epsilon_0 * PHI / (sc.e * (dep_at * 1e-9)**2) * 1e-6
assert dep.max() < 1

# Degenerate emitter: Fermi level above the L edge for a chosen density.
density = 1e19                                     # cm^-3
dos = 4 * np.sqrt(ML * MT**2) / (2 * np.pi**2 * HB**1.5) * 1e21


def electrons(ef):
    return dos * quad(lambda y: 2 * y * y / (1 + np.exp((y * y - ef) / kT)),
                      0, 1.2)[0]


ef = brentq(lambda z: electrons(z) - density, -0.2, 0.3)
pop = MG**1.5 / (4 * np.sqrt(ML * MT**2)) * np.exp(-DELTA / kT)
field = PHI / (low * 1e-9)                         # V/m
image = np.sqrt(sc.e * field / (4 * np.pi * EPS * sc.epsilon_0))
k_mix = np.sqrt(MG * (PHI + DELTA) * (1 - (PHI + DELTA) / GAP_G) / HB)
mix = np.exp(-2 * (kL - k_mix) * low)
v_metal = 1.5e6                                    # m/s, rough
v_scaled = v_metal * sc.m_e / sc.hbar * 1e-9


def show(x):
    return "(none below 30)" if np.isnan(x) else f"{x:.2f}"


def report(label, result):
    a, b, p, w = result
    print(f"{label}: from {show(a)} to {show(b)} nm; "
          f"peak ratio {p:.3g} at {w:.1f} nm")


print(f"barrier {PHI:.2f} eV; Gamma above L {DELTA:.2f} eV; T {TEMP:.0f} K")
print(f"masses (m0): L long. {ML}, L trans. {MT}, Gamma {MG}")
print(f"direct gaps: L {GAP_L:.2f} eV, Gamma {GAP_G:.2f} eV")
print(f"thermal energy kT: {kT:.5f} eV; Delta/kT: {DELTA/kT:.3f}")
print(f"L decay mass on (001): {mz_L:.4f} m0")
print(f"L supply mass, four valleys: {M_L:.3f} m0")
print(f"log supply-mass ratio: {np.log(M_L/MG):.3f}")
print(f"total Gamma handicap (log): {handicap:.3f}")
print(f"Gamma/L population ratio: {pop:.2e}")
print(f"factors 1-phi/gap: L {gL:.4f}, Gamma {gG:.4f}")
print(f"decay constants: L {kL:.4f}, Gamma {kG:.4f} 1/nm")
print(f"width, exponentials and supply only: {d_exp:.2f} nm")
print(f"width, with interface prefactor: {d_pre:.2f} nm")
print(f"width, with thermal spread: {d_asym:.2f} nm")
print(f"thermal spread factors there: L {spread(d_asym, mz_L, GAP_L, kL):.3f},"
      f" Gamma {spread(d_asym, MG, GAP_G, kG):.3f}")
print(f"MAIN width, full integral: {low:.2f} nm = {10*low:.1f} angstrom")
report("Gamma-led window, full integral", (low, high, peak, at))
print(f"exp(-2 kappa d) at main width: L {np.exp(-2*kL*low):.2e}, "
      f"Gamma {np.exp(-2*kG*low):.2e}")
print(f"L share over top: {share_low:.3g} at lower width, "
      f"{share_high:.3f} at upper width")
print("Neglected effects, square barrier, one change at a time:")
report("both valleys parabolic",
       window(l_valleys(gap=np.inf), g_valley(gap=np.inf)))
report("only L parabolic", window(l_valleys(gap=np.inf)))
report("(110) face", window(l_valleys((1, 1, 0))))
report("(111) face", window(l_valleys((1, 1, 1))))
report("200 K", window(temp=200.0))
report("400 K", window(temp=400.0))
print(f"Fermi level above L edge at {density:.0e} cm^-3: {ef:.4f} eV")
report("degenerate emitter", window(fermi=ef))
print(f"rough metal electron speed: {v_metal:.1e} m/s")
report("metal collector", window(v_out=v_scaled))
print(f"not in a flat barrier: field phi/d {field*1e-8:.3f} MV/cm, Schottky lowering {image:.3f} eV")
report("height test, flat barrier lower by that amount", window(phi=PHI - image))
print(f"L-energy decay through Gamma states: {k_mix:.4f} 1/nm")
print(f"product of entry and exit mixing probabilities matching direct L tunnelling: {mix:.2e}")
print(f"depletion profile: largest Gamma/L current ratio {dep.max():.3f}")
print(f"  at depletion width {dep_at:.1f} nm, doping {dep_doping:.2e} cm^-3")
print("tests ok")
```

Output:

```
barrier 0.57 eV; Gamma above L 0.14 eV; T 300 K
masses (m0): L long. 1.6, L trans. 0.08, Gamma 0.04
direct gaps: L 2.20 eV, Gamma 0.80 eV
thermal energy kT: 0.02585 eV; Delta/kT: 5.415
L decay mass on (001): 0.1171 m0
L supply mass, four valleys: 1.183 m0
log supply-mass ratio: 3.387
total Gamma handicap (log): 8.802
Gamma/L population ratio: 8.79e-05
factors 1-phi/gap: L 0.7409, Gamma 0.2875
decay constants: L 1.1392, Gamma 0.4148 1/nm
width, exponentials and supply only: 6.08 nm
width, with interface prefactor: 6.73 nm
width, with thermal spread: 7.60 nm
thermal spread factors there: L 1.415, Gamma 0.399
MAIN width, full integral: 7.39 nm = 73.9 angstrom
Gamma-led window, full integral: from 7.39 to 13.88 nm; peak ratio 15 at 10.5 nm
exp(-2 kappa d) at main width: L 4.84e-08, Gamma 2.17e-03
L share over top: 0.00209 at lower width, 0.987 at upper width
Neglected effects, square barrier, one change at a time:
both valleys parabolic: from (none below 30) to (none below 30) nm; peak ratio 0.769 at 9.0 nm
only L parabolic: from 6.24 to 14.02 nm; peak ratio 40.1 at 9.5 nm
(110) face: from 10.01 to 13.88 nm; peak ratio 2.89 at 12.0 nm
(111) face: from 9.31 to 13.96 nm; peak ratio 4.52 at 11.5 nm
200 K: from 9.17 to 23.32 nm; peak ratio 940 at 15.0 nm
400 K: from 6.66 to 9.30 nm; peak ratio 2.08 at 8.0 nm
Fermi level above L edge at 1e+19 cm^-3: 0.0085 eV
degenerate emitter: from 7.31 to 13.88 nm; peak ratio 15.6 at 10.0 nm
rough metal electron speed: 1.5e+06 m/s
metal collector: from 7.24 to 15.10 nm; peak ratio 33.1 at 10.5 nm
not in a flat barrier: field phi/d 0.771 MV/cm, Schottky lowering 0.083 eV
height test, flat barrier lower by that amount: from 8.61 to 10.21 nm; peak ratio 1.32 at 9.5 nm
L-energy decay through Gamma states: 0.2896 1/nm
product of entry and exit mixing probabilities matching direct L tunnelling: 3.50e-06
depletion profile: largest Gamma/L current ratio 0.045
  at depletion width 17.5 nm, doping 3.29e+18 cm^-3
tests ok
```
